**Threading glide in a strained layer under an unstrained cap**

The program compares the misfit work G released per unit glide with the cost of the misfit lines left behind: W0 for one line without a cap, W1 for one line under a cap, and W2 for opposite lines at both interfaces. For linear drag with a fixed glide barrier, the speed ratio of a thickly capped to an uncapped layer is (G-W2)/(G-W0), which is 0.534 for the 40 nm example layer. The program asserts the free-surface and biharmonic conditions, the Burgers vector from a circuit integral, and the line energies from cut work and strain-energy integrals. An eigenstrain integral confirms that G is the same without a cap and with one or two lines under a 400 nm cap. Time stepping of the coupled layer and cap segments agrees with the leading-speed formula at five cap thicknesses. With equal mobilities in layer and cap that do not depend on segment length, the segments separate above a cap thickness of 26.2 nm, far below the 6808 nm at which W1 equals W2. It also shows how the thick-cap ratio changes with core radius, biaxial stiffness, line energy and speed law.

## Numerical check

```python
"""
Result under test: an unstrained cap (thickness H) over a strained layer (thickness h)
leaves the misfit work G per unit glide unchanged. Under a thick cap the thread inside
the layer leaves two opposite misfit lines (cost W2) instead of one (cost W0 uncapped),
so its speed is (G-W2)/(G-W0) times the uncapped speed. If the cap thread moves too,
one line costs W1. Speeds assume linear drag, a fixed glide barrier and a mobility
independent of segment length.
Leading speed ~ max[(G-W2)/h, (G-W1)/(h+H), 0].
Model: isotropic half-space, 60-degree dislocations on {111}, surface (001).
Axes: x in the surface, y depth, z along the misfit line. Units: nm and eV.
mu shear modulus, nu Poisson ratio, b Burgers length, r0 core radius.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.constants import e as charge, k as boltzmann

GPA = 1e9 * 1e-27 / charge          # one GPa in eV/nm^3
KB = boltzmann / charge             # eV/K

# Rough typical inputs for a silicon-germanium layer buried in silicon
mu_gpa, nu, b, r0 = 65.0, 0.22, 0.384, 0.20
misfit, h, temperature, barrier = 0.010, 40.0, 820.0, 2.2
mu = mu_gpa * GPA

# Geometry from crystal directions
line = np.array([1, -1, 0]) / np.sqrt(2)
across = np.array([1, 1, 0]) / np.sqrt(2)
down = np.array([0, 0, -1.0])
normal = np.array([1, 1, 1]) / np.sqrt(3)
burgers = b * np.array([1, 0, -1]) / np.sqrt(2)
assert abs(burgers @ normal) < 1e-12 and abs(line @ normal) < 1e-12
bx, by, bs = burgers @ across, burgers @ down, burgers @ line
cos_t = abs(normal @ down)
sin_t = np.sqrt(1 - cos_t**2)
assert np.allclose([bx, bs, cos_t**2], [b / 2, b / 2, 1 / 3])
S = bs**2
E = (bx**2 + by**2) / (1 - nu)
A = mu * (S + E) / (4 * np.pi)
kappa = E * (cos_t**2 - 0.5) / (S + E)
sigma0 = 2 * mu * (1 + nu) / (1 - nu) * misfit


def single_cost(depth, core=r0):
    return A * (np.log(2 * depth / core) + kappa)


def dipole_cost(H, layer=h, core=r0):
    R = layer / sin_t
    q = R**2 / ((2 * H + layer)**2 + (layer * cos_t / sin_t)**2)
    logs = 2 * np.log(R / core) + np.log(1 - q)
    return A * logs - mu * E / (4 * np.pi) * q * (1 - 2 * q * cos_t**2)


def misfit_work(layer=h):
    return sigma0 * b * layer / 2


# Half-space stress functions of a line at x=0 and depth d
x, y, d, px, py = sp.symbols("x y d px py", real=True)
r1s, r2s = x**2 + (y - d)**2, x**2 + (y + d)**2
L = sp.log(r1s / r2s) / 2
chi = (-px * ((y - d) * L - 2 * d * y * (y + d) / r2s)
       + py * (x * L + 2 * d * x * y / r2s))
sxx, syy, sxy = sp.diff(chi, y, 2), sp.diff(chi, x, 2), -sp.diff(chi, x, y)
sxz, syz = -sp.diff(L, y), sp.diff(L, x)
field = sp.lambdify((x, y, d, px, py), [sxx, syy, sxy, sxz, syz], "numpy", cse=True)

# Free surface and biharmonic equation
assert sp.simplify(chi.subs(y, 0)) == 0
assert sp.simplify(sp.diff(chi, y).subs(y, 0)) == 0
trace = sxx + syy
biharmonic = sp.diff(trace, x, 2) + sp.diff(trace, y, 2)
for point in ((sp.Rational(1, 3), sp.Rational(5, 7)), (sp.Integer(2), sp.Rational(3, 5))):
    value = biharmonic.subs({x: point[0], y: point[1], d: sp.Rational(4, 3),
                             px: sp.Rational(2, 5), py: sp.Rational(3, 7)})
    assert sp.simplify(value) == 0


def stress(X, Y, depth):
    s = field(X, Y, depth, bx, by)
    edge = mu / (2 * np.pi * (1 - nu))
    screw = mu * bs / (2 * np.pi)
    return edge * s[0], edge * s[1], edge * s[2], screw * s[3], screw * s[4]


# Burgers circuit: displacement jump recovered from strains and their gradients
scale = 1 / (4 * np.pi * (1 - nu))
exx = scale * ((1 - nu) * sxx - nu * syy)
eyy = scale * ((1 - nu) * syy - nu * sxx)
exy = scale * sxy
rot_x = sp.diff(exx, y) - sp.diff(exy, x)
rot_y = sp.diff(exy, y) - sp.diff(eyy, x)
strain = sp.lambdify((x, y, d, px, py), [exx, eyy, exy, rot_x, rot_y], "numpy", cse=True)
phi = 2 * np.pi * np.arange(800) / 800
cx, cy = 12 * np.cos(phi), h + 12 * np.sin(phi)
dx, dy = -12 * np.sin(phi) * 2 * np.pi / 800, 12 * np.cos(phi) * 2 * np.pi / 800
a1, a2, a3, w1, w2 = strain(cx, cy, h, bx, by)
turn = w1 * dx + w2 * dy
shear = stress(cx, cy, h)
jump = [np.sum(a1 * dx + a3 * dy - cy * turn),
        np.sum(a3 * dx + a2 * dy + cx * turn),
        np.sum(shear[3] * dx + shear[4] * dy) / mu]
assert np.allclose(jump, [bx, by, bs], atol=1e-8)


def interaction_by_area(H, n=180):
    """Strain-energy overlap of two like lines over the whole half-space."""
    cores = ((0.0, H), (h * cos_t / sin_t, H + h))
    nodes, weights = np.polynomial.legendre.leggauss(n)
    nodes, weights = (nodes + 1) / 2, weights / 2
    length, total = h / sin_t, 0.0
    for own, other in (cores, cores[::-1]):
        for start in (0.0, np.pi):
            angle = (start + np.pi * nodes)[:, None]
            top = np.ones_like(angle)
            if start > 0:
                reach = own[1] / np.abs(np.sin(angle))
                top = reach / (length + reach)
            u = top * nodes[None, :]
            rho = length * u / (1 - u)
            jac = rho * length / (1 - u)**2 * top * np.pi
            X, Y = own[0] + rho * np.cos(angle), own[1] + rho * np.sin(angle)
            far = (X - other[0])**2 + (Y - other[1])**2
            share = far**2 / (far**2 + rho**4)
            p = stress(X - cores[0][0], Y, cores[0][1])
            t = stress(X - cores[1][0], Y, cores[1][1])
            plane = ((1 - nu) * (p[0] * t[0] + p[1] * t[1])
                     - nu * (p[0] * t[1] + p[1] * t[0]) + 2 * p[2] * t[2]) / (2 * mu)
            anti = (p[3] * t[3] + p[4] * t[4]) / mu
            total += np.sum((plane + anti) * share * jac
                            * weights[:, None] * weights[None, :])
    return total


pair_error = 0.0
for H in (20.0, 100.0):
    direct = single_cost(H) + single_cost(H + h) - interaction_by_area(H)
    pair_error = max(pair_error, abs(direct / dipole_cost(H) - 1))
assert pair_error < 5e-4            # two-dimensional quadrature error

# One-line cost from traction work on the glide-plane cut; error is of order core/depth
small = 1e-4 * h
gn, gw = np.polynomial.legendre.leggauss(200)
lo, hi = np.log(small), np.log(h / sin_t)
s = np.exp(lo + (hi - lo) * (gn + 1) / 2)
q = stress(-s * cos_t, h - s * sin_t, h)
traction = (bx * (q[0] * sin_t - q[2] * cos_t) + by * (q[2] * sin_t - q[1] * cos_t)
            + bs * (q[3] * sin_t - q[4] * cos_t))
cut_work = 0.5 * np.sum(traction * s * gw) * (hi - lo) / 2
assert abs(cut_work / single_cost(h, small) - 1) < 1e-3


def eigenstrain_work(H, lines):
    """Misfit energy released: line stress times misfit strain over the layer."""
    depth_nodes, depth_weights = np.polynomial.legendre.leggauss(8)
    u = np.linspace(-15, 15, 6001)
    total = 0.0
    for node, weight in zip(depth_nodes, depth_weights):
        Y = H + h * (node + 1) / 2
        for sign, depth in lines:
            width = abs(Y - depth)
            p = stress(width * np.sinh(u), Y, depth)
            dilation = (1 + nu) * (p[0] + p[1]) * width * np.cosh(u)
            total += sign * misfit * np.sum(dilation) * (u[1] - u[0]) * weight * h / 2
    return total


G = misfit_work()
work_bare = eigenstrain_work(0.0, [(1, h)])
work_single = eigenstrain_work(400.0, [(1, 400.0 + h)])
work_pair = eigenstrain_work(400.0, [(1, 400.0 + h), (-1, 400.0)])
assert np.allclose([work_bare, work_single, work_pair], G, rtol=1e-4)

# Thick-cap limit and growth of the pair cost with cap thickness
W0, W2_limit = single_cost(h), dipole_cost(np.inf)
caps = np.geomspace(2, 20000, 300)
assert np.all(np.diff(dipole_cost(caps)) > 0)
assert abs(single_cost(1e7) + single_cost(1e7 + h) - W2_limit
           - mu / (2 * np.pi) * ((S + E) * np.log(2e7 * sin_t / h)
                                 + E * (cos_t**2 - 0.5))) < 1e-3


def lead_speed(H, cap_mobility=1.0):
    apart = (G - dipole_cost(H)) / h
    together = (G - single_cost(H + h)) / (h + H / cap_mobility)
    return max(apart, together, 0.0)


def march(H, steps=40000, dt=1e-3):
    """Overdamped motion of layer thread z1 and cap thread z2 on the line energies."""
    one, two, upper = single_cost(H + h), dipole_cost(H), single_cost(H)
    z1 = z2 = 0.0
    for _ in range(steps):
        if z2 < z1:
            f1, f2 = G - two, two - one
        else:
            f1, f2 = G - one + upper, -upper
        z1 += dt * f1 / h
        z2 = max(0.0, z2 + dt * f2 / H)
    return z1 / (steps * dt), z2 / (steps * dt)


bare_speed = (G - W0) / h
for H in (10.0, 20.0, 100.0, 400.0, 10000.0):
    assert abs(march(H)[0] / lead_speed(H) - 1) < 5e-3     # finite time step
assert np.all(np.diff([lead_speed(H) for H in caps]) < 0)


def race(H, cap_mobility=1.0):
    W1, W2 = single_cost(H + h), dipole_cost(H)
    return (G - W2) / h - cap_mobility * (W2 - W1) / H


H_race = brentq(race, 2, 1000)
below, above = march(0.8 * H_race), march(1.2 * H_race)
assert abs(below[0] - below[1]) < 5e-3 * below[0] and above[1] < 0.95 * above[0]
H_energy = brentq(lambda H: dipole_cost(H) - single_cost(H + h), 100, 1e6)
H_estimate = (h / sin_t)**2 * np.exp(-kappa) / (2 * r0) - h
assert abs(H_estimate / H_energy - 1) < 1e-3
assert march(1.5 * H_energy)[1] < 1e-6

h_bare = brentq(lambda t: misfit_work(t) - single_cost(t), 3, 200)
h_capped = brentq(lambda t: misfit_work(t) - dipole_cost(np.inf, t), 5, 200)
assert h_bare < h_capped < h


def limit_ratio(core=r0, drive=1.0, tension=1.0):
    return ((drive * G - tension * dipole_cost(np.inf, h, core))
            / (drive * G - tension * single_cost(h, core)))


ratio = limit_ratio()
T_equal = 1 / (1 / temperature + KB * np.log(1 / ratio) / barrier)
c11, c12 = 166.0, 64.0              # rough cubic stiffnesses of silicon, GPa
cubic = c11 + c12 - 2 * c12**2 / c11
isotropic = 2 * mu_gpa * (1 + nu) / (1 - nu)
extra_barrier = 0.10
slow_cap = np.exp(-extra_barrier / (KB * temperature))
H_slow = brentq(lambda H: race(H, slow_cap), 1, 1000)
spacing = 1000.0
relieved = bx / spacing / misfit

print(f"shear modulus {mu_gpa:.0f} GPa; Poisson ratio {nu:.2f}")
print(f"Burgers length {b:.3f} nm; core radius {r0:.2f} nm")
print(f"layer thickness h {h:.0f} nm; misfit strain {misfit:.3f}")
print(f"temperature {temperature:.0f} K; glide barrier {barrier:.1f} eV")
print(f"layer stress {sigma0 / GPA:.3f} GPa")
print(f"line-energy factor A {A:.3f} eV/nm; kappa {kappa:.4f}")
print(f"slanted layer width R {h / sin_t:.2f} nm")
print(f"misfit work G {G:.2f} eV/nm")
print(f"G by eigenstrain, no cap {work_bare:.2f} eV/nm")
print(f"G by eigenstrain, 400 nm cap, one line {work_single:.2f} eV/nm")
print(f"G by eigenstrain, 400 nm cap, two lines {work_pair:.2f} eV/nm")
print(f"uncapped line cost W0 {W0:.2f} eV/nm = {W0 / 10:.3f} eV/angstrom")
print(f"thick-cap pair cost W2 {W2_limit:.2f} eV/nm = {W2_limit / 10:.3f} eV/angstrom")
print(f"net force: uncapped {G - W0:.2f}, thick cap {G - W2_limit:.2f} eV/nm")
print(f"thick-cap speed / uncapped speed {ratio:.3f}")
print(f"cooling with same slowing: {temperature - T_equal:.1f} K")
print("cap H (nm), W1 (eV/nm), W2 (eV/nm), leading speed / uncapped")
for H in (10.0, 20.0, 40.0, 100.0, 400.0, 2000.0, 10000.0):
    print(f"  {H:7.0f} {single_cost(H + h):8.2f} {dipole_cost(H):8.2f}"
          f" {lead_speed(H) / bare_speed:7.3f}")
print(f"threads separate above H {H_race:.1f} nm")
print(f"W1 equals W2 at H {H_energy:.0f} nm; estimate {H_estimate:.0f} nm")
H = 10.0
print(f"10 nm cap: force factor {(G - single_cost(H + h)) / (G - W0):.3f},"
      f" drag factor {h / (h + H):.3f}")
H = 400.0
print(f"400 nm cap, one line, cap drag removed: speed ratio"
      f" {(G - single_cost(H + h)) / (G - W0):.3f}")
print(f"400 nm cap, one line, cap drag kept: speed ratio"
      f" {(G - single_cost(H + h)) / (h + H) / bare_speed:.3f}")
late = march(H)
print(f"400 nm cap: cap-thread speed / layer-thread speed {late[1] / late[0]:.3f}")
print(f"critical h: uncapped {h_bare:.1f} nm, unlimited cap {h_capped:.1f} nm")
print("Sizes of neglected effects (thick-cap speed ratio unless stated)")
print(f"core radius 0.10 nm: {limit_ratio(0.10):.3f}; 0.40 nm: {limit_ratio(0.40):.3f}")
print(f"biaxial modulus: isotropic {isotropic:.0f}, cubic {cubic:.0f} GPa")
print(f"cubic biaxial modulus in G only: {limit_ratio(drive=cubic / isotropic):.3f}")
print(f"line energies 10 percent higher: {limit_ratio(tension=1.1):.3f}")
print(f"speed quadratic in net stress: {ratio**2:.3f}")
print(f"cap barrier higher by {extra_barrier:.2f} eV: cap mobility factor {slow_cap:.3f}")
print(f"separation cap thickness then {H_slow:.1f} nm")
print(f"misfit lines every {spacing:.0f} nm relieve {100 * relieved:.2f} percent of misfit")
print(f"largest pair-energy test error {pair_error:.1e} (relative)")
print("verified")
```

Running it gives:

```
shear modulus 65 GPa; Poisson ratio 0.22
Burgers length 0.384 nm; core radius 0.20 nm
layer thickness h 40 nm; misfit strain 0.010
temperature 820 K; glide barrier 2.2 eV
layer stress 2.033 GPa
line-energy factor A 5.768 eV/nm; kappa -0.1323
slanted layer width R 48.99 nm
misfit work G 97.47 eV/nm
G by eigenstrain, no cap 97.47 eV/nm
G by eigenstrain, 400 nm cap, one line 97.46 eV/nm
G by eigenstrain, 400 nm cap, two lines 97.47 eV/nm
uncapped line cost W0 33.79 eV/nm = 3.379 eV/angstrom
thick-cap pair cost W2 63.46 eV/nm = 6.346 eV/angstrom
net force: uncapped 63.67, thick cap 34.01 eV/nm
thick-cap speed / uncapped speed 0.534
cooling with same slowing: 16.2 K
cap H (nm), W1 (eV/nm), W2 (eV/nm), leading speed / uncapped
       10    35.08    57.32   0.784
       20    36.13    59.93   0.642
       40    37.79    61.82   0.560
      100    41.02    63.03   0.541
      400    47.62    63.42   0.535
     2000    56.47    63.45   0.534
    10000    65.66    63.46   0.534
threads separate above H 26.2 nm
W1 equals W2 at H 6808 nm; estimate 6809 nm
10 nm cap: force factor 0.980, drag factor 0.800
400 nm cap, one line, cap drag removed: speed ratio 0.783
400 nm cap, one line, cap drag kept: speed ratio 0.071
400 nm cap: cap-thread speed / layer-thread speed 0.046
critical h: uncapped 10.8 nm, unlimited cap 23.5 nm
Sizes of neglected effects (thick-cap speed ratio unless stated)
core radius 0.10 nm: 0.436; 0.40 nm: 0.621
biaxial modulus: isotropic 203, cubic 181 GPa
cubic biaxial modulus in G only: 0.438
line energies 10 percent higher: 0.459
speed quadratic in net stress: 0.285
cap barrier higher by 0.10 eV: cap mobility factor 0.243
separation cap thickness then 4.2 nm
misfit lines every 1000 nm relieve 1.92 percent of misfit
largest pair-energy test error 3.3e-16 (relative)
verified
```
